# Comments on the long-time smoothing of an isolated scratch

**The result.** A long straight scratch on a flat surface has the height profile $h(x,t)$, measured from the distant plane and positive outward. Each sinusoidal component of wavenumber $k$ decays at the rate $K|k|^n$ with $K>0$. Define the moments of the initial profile $h_0(x)=h(x,0)$,
$$M_j=\int_{-\infty}^{\infty}x^j h_0(x)\,dx ,$$
and the spreading length $\ell(t)=(Kt)^{1/n}$. If the net area $a=M_0$ differs from zero, then at long times
$$h(0,t)\simeq\frac{a\,\Gamma(1+1/n)}{\pi\,(Kt)^{1/n}} .$$
If $h_0$ is symmetric about $x=0$, with $M_0=0$ and $M_2\neq0$, then
$$h(0,t)\simeq-\frac{M_2\,\Gamma(3/n)}{2\pi n\,(Kt)^{3/n}} .$$
The second law gives $t^{-3/4}$ for surface diffusion ($n=4$) and $t^{-1}$ for volume diffusion ($n=3$).

**Premises.** Slopes are small, the surface free energy $\gamma$ is the same for all orientations, and the temperature is uniform. The profile is symmetric unless a comment says otherwise, and $h_0$ and $x^4h_0$ are absolutely integrable. The moments $M_0$ to $M_4$ then exist.

## Comment 1. Where the rate $K|k|^n$ comes from

The curvature of the profile, counted positive on a hill, is $-h''/(1+h'^2)^{3/2}$. To first order in the height it is $-h''$. With atomic volume $\Omega$, the chemical potential per atom relative to a flat surface is therefore
$$\mu=-\gamma\Omega\,h'' .$$

*Surface diffusion.* Let $\nu$ be the number of mobile atoms per area and $D_s$ their diffusion coefficient. The flux along the surface, in atoms per length and time, is $J=-(D_s\nu/k_BT)\,\partial\mu/\partial x$. Conservation of atoms gives
$$\frac{\partial h}{\partial t}=-\Omega\frac{\partial J}{\partial x}=-B\,\frac{\partial^4h}{\partial x^4},\qquad B=\frac{D_s\nu\gamma\Omega^2}{k_BT}.$$
For $h\propto\cos kx$ the fourth derivative is $k^4h$, so $n=4$ and $K=B$.

*Volume diffusion.* Let atoms move through a deep solid occupying $z<0$, with flux $\mathbf j=-(D/\Omega k_BT)\nabla\mu$. This law defines $D$. In a quasi-steady state without interior sources, $\nabla^2\mu=0$. For $h=H\cos kx$ with $k>0$, the solution that matches the surface value and vanishes at great depth is
$$\mu=\gamma\Omega k^2H\cos(kx)\,e^{kz}.$$
To first order in $H$ the surface condition may be applied at $z=0$. Atoms arriving from below raise the surface, so
$$\frac{\partial h}{\partial t}=\Omega j_z\big|_{z=0}=-\frac{D\gamma\Omega}{k_BT}\,k^3h .$$
Hence $n=3$ and $K=D\gamma\Omega/k_BT$. The third power comes from two derivatives in the curvature and one in the normal flux.

## Comment 2. Why exponential decay of every wave gives a power law

The equations are linear, so the waves evolve independently. With $\hat h_0(k)=\int h_0(x)e^{-ikx}dx$,
$$h(x,t)=\frac1{2\pi}\int_{-\infty}^{\infty}\hat h_0(k)\,e^{ikx-K|k|^nt}\,dk .$$
The integral converges for $t>0$ because $\hat h_0$ is bounded. An isolated feature contains a continuous range of wavenumbers reaching down to $k=0$, where the decay rate vanishes. There is thus no smallest positive rate to set a final exponential. At time $t$ the exponential factor confines the integral to wavenumbers of order $1/\ell$, and this range shrinks as $\ell$ grows. The long-time law is therefore set by $\hat h_0$ near $k=0$, which means by the low moments.

For a symmetric profile $\hat h_0$ is real and even, and
$$h(x,t)=\frac1\pi\int_0^\infty\hat h_0(k)\cos(kx)\,e^{-Kk^nt}\,dk,\qquad \hat h_0(k)=\int_{-\infty}^{\infty}h_0(x)\cos(kx)\,dx .$$

## Comment 3. The expansion, with its remainder

Replacing $\hat h_0$ by a few terms of its power series under an integral that runs to infinity needs a justification. Taylor's theorem supplies one. The fourth derivative of the cosine is bounded by 1, so for every real $y$
$$\left|\cos y-1+\tfrac12y^2\right|\le\tfrac1{24}y^4 .$$
Set $y=kx$, multiply by $|h_0(x)|$ and integrate over $x$. With $N_4=\int x^4|h_0|\,dx$,
$$\left|\hat h_0(k)-M_0+\tfrac12k^2M_2\right|\le\tfrac1{24}k^4N_4 ,$$
and this holds for all $k$, not just for small ones.

The remaining integrals follow from the substitution $u=Kt\,k^n$, which gives $k=(u/Kt)^{1/n}$ and
$$\int_0^\infty k^me^{-Kk^nt}dk=\frac{1}{n(Kt)^{(m+1)/n}}\int_0^\infty u^{(m+1)/n-1}e^{-u}du=\frac{\Gamma\!\left(\frac{m+1}{n}\right)}{n\,\ell^{\,m+1}} .$$
Taking $m=0$ and $m=2$ for the two terms kept, and $m=4$ for the bound, one finds
$$h(0,t)=\frac{M_0\,\Gamma(1/n)}{\pi n\,\ell}-\frac{M_2\,\Gamma(3/n)}{2\pi n\,\ell^3}+\rho(t),\qquad |\rho(t)|\le\frac{N_4\,\Gamma(5/n)}{24\pi n\,\ell^5}.$$
Since $\Gamma(1/n)/n=\Gamma(1+1/n)$, the first term is the area law. If $M_0=0$, the second term leads, and the ratio of the remainder to it falls at least as fast as $\ell^{-2}$. This proves both long-time laws.

For the two mechanisms, the zero-area law reads

| Mechanism | $n$ | $h(0,t)$ at long times |
|---|---|---|
| surface diffusion | 4 | $-M_2\Gamma(3/4)/[8\pi(Kt)^{3/4}]$ |
| volume diffusion | 3 | $-M_2/(6\pi Kt)$ |

To make the scratch eight times shallower in this regime, the elapsed time must grow by a factor $8^{n/3}$. That is 16 for surface diffusion and 8 for volume diffusion.

## Comment 4. Two meanings of "mass-conserving"

Both mechanisms conserve the net area during smoothing, because the component at $k=0$ has zero decay rate. This says nothing about the value of that area. A groove from which material was removed has $M_0<0$, keeps it, and follows the $t^{-1/n}$ law.

The $t^{-3/n}$ law needs a condition on how the scratch was made: all the material pushed out of the groove must stand in ridges beside it, with its volume unchanged. Then $M_0=0$ at the start and at all later times.

## Comment 5. Why the centre remains a depression

Let $h_0$ be negative for $|x|<b$ and non-negative for $|x|>b$, with zero net area. Subtracting $b^2M_0=0$ from the second moment gives
$$M_2=\int_{-\infty}^{\infty}(x^2-b^2)\,h_0(x)\,dx>0 ,$$
because the two factors have the same sign in the groove and no product is negative outside it. The minus sign in the law then makes $h(0,t)$ negative: the leading term describes a groove, as at the start.

The centre is also the place of greatest displacement in the leading profile
$$h(x,t)\simeq-\frac{M_2}{2\pi}\int_0^\infty k^2\cos(kx)\,e^{-Kk^nt}dk ,$$
since $|\cos kx|\le1$. The remainder bound of Comment 3 holds at every $x$ for the same reason. With $k=q/\ell$ this profile becomes $\ell^{-3}$ times a function of $x/\ell$. The groove widens as $t^{1/n}$ while its depth falls as $t^{-3/n}$.

## Comment 6. What symmetry does

Without symmetry, the transform has the further term $-ikM_1$. It adds to the profile
$$\frac{M_1}{\pi}\int_0^\infty k\sin(kx)\,e^{-Kk^nt}dk ,$$
which is $\ell^{-2}$ times a function of $x/\ell$. At a fixed non-zero $x/\ell$ where that function does not vanish, it outlasts the second-moment term. It describes a scratch with more material in one ridge than in the other, or with unequal ridge distances.

Moving the origin to $x=c$ changes $M_1$ into $M_1-cM_0$. For zero area this is no change at all, so a non-zero first moment cannot be removed by a better choice of centre. Symmetry removes it. At $x=0$ itself the sine vanishes, which is why $M_1$ is absent from $h(0,t)$.

## Comment 7. Is the second moment still there at late times?

The law contains the initial $M_2$. For $n=3$ and $n=4$ it is also the second moment at time $t$. The transform at time $t$ is $\hat h_0(k)E(k)$ with $E=e^{-K|k|^nt}$, and the second moment is minus its second derivative at $k=0$:
$$-\left(\hat h_0''E+2\hat h_0'E'+\hat h_0E''\right)_{k=0}=-\hat h_0''(0)=M_2 ,$$
because $E(0)=1$ and $E'(0)=E''(0)=0$ for $n>2$.

This step needs a second moment that exists at time $t$. The profile is the convolution of $h_0$ with the response to a unit line of material,
$$G(x,t)=\frac1{\ell}\,g_n\!\left(\frac x\ell\right),\qquad g_n(\xi)=\frac1\pi\int_0^\infty\cos(q\xi)\,e^{-q^n}dq .$$
For $n=4$ the function $e^{-q^4}$ is smooth and rapidly decreasing on the whole line, so $g_4$ falls faster than any power. For $n=3$ put $f(q)=e^{-q^3}$, with $f'(0)=0$ and $f'''(0)=-6$. Four integrations by parts give
$$\int_0^\infty f\cos(q\xi)\,dq=-\frac{f'(0)}{\xi^2}+\frac{f'''(0)}{\xi^4}+\frac1{\xi^4}\int_0^\infty f''''\cos(q\xi)\,dq .$$
The last integral tends to zero by the Riemann–Lebesgue lemma, so $g_3(\xi)\simeq-6/(\pi\xi^4)$ for large $|\xi|$. Then $\xi^2g_3$ is integrable and the second moment exists. The fourth moment of $g_3$ diverges, but Comment 3 uses the fourth moment of the initial profile alone, so its proof is untouched.

## Comment 8. A small loss of material wins in the end

Suppose that some material was lost, so that $a<0$, while $M_2>0$. The two leading terms of Comment 3 are then both negative. Their magnitudes are equal when
$$\ell_\times^2=\frac{M_2\,\Gamma(3/n)}{2|a|\,\Gamma(1/n)},\qquad t_\times=\frac{\ell_\times^{\,n}}K .$$
After $t_\times$ the area term is the larger one. The exponent thus changes from $3/n$ to $1/n$, provided that $\ell_\times$ is large enough for the remainder to be small already before the crossing.

## Comment 9. A scratch on a platinum contact pad at 1500 K

*Model.* The pad is represented by an isotropic solid that smooths by surface diffusion alone. The assumed parameters are $D_s=$ 10⁻¹⁰ m²/s, $\gamma=$ 2 J/m², $\Omega=$ 1.5 × 10⁻²⁹ m³ and $\nu=$ 1.6 × 10¹⁹ m⁻². The numbers below belong to this model. They give
$$B=\frac{D_s\nu\gamma\Omega^2}{k_BT},$$
which is 3.48 × 10⁻²⁹ m⁴/s.

*Initial profile.* Take
$$h_0(x)=-d\left(1-\frac{x^2}{s^2}\right)e^{-x^2/2s^2},$$
with central depth $d=$ 100 nm and half-width $s=$ 1000 nm. The groove lies in $|x|<s$ and the ridges outside. Gaussian integrals give
$$M_0=0,\qquad M_2=2\sqrt{2\pi}\,d\,s^3,\qquad \hat h_0(k)=-\sqrt{2\pi}\,d\,s^3k^2e^{-k^2s^2/2}.$$
With $u=x/s$ the slope is $(d/s)\,u(3-u^2)e^{-u^2/2}$. Its extrema obey $u^4-6u^2+3=0$, and the steepest one, at $u^2=3-\sqrt6$, has slope 0.138. The factor $(1+h'^2)^{3/2}$ dropped in Comment 1 therefore exceeds 1 by at most 0.0287 in the initial profile.

*Depth at the centre.* The long-time law gives
$$|h(0,t)|\simeq\frac{\Gamma(3/4)\sqrt{2\pi}}{4\pi}\,d\left(\frac s\ell\right)^3,\qquad \ell=(Bt)^{1/4}.$$
The full integral of the linear theory, with $k=q/\ell$, is
$$|h(0,t)|=\frac{\sqrt{2\pi}}{\pi}\,d\left(\frac s\ell\right)^3\int_0^\infty q^2e^{-q^4-q^2s^2/2\ell^2}dq .$$
Numerical integration gives $N_4=$ 30.3 $d\,s^5$ for the remainder bound $N_4\Gamma(5/4)/(96\pi\ell^5)$.

| $t$ (s) | $\ell$ (nm) | depth, law (nm) | depth, integral (nm) | remainder bound (nm) |
|---|---|---|---|---|
| 4 × 10⁵ | 1930 | 3.39 | 3.08 | 0.339 |
| 8 × 10⁵ | 2300 | 2.02 | 1.88 | 0.142 |
| 1.6 × 10⁶ | 2730 | 1.20 | 1.14 | 0.0599 |

The law overestimates the depth, because it replaces the factor $e^{-q^2s^2/2\ell^2}$ by 1. The difference stays within the bound in each row. Each doubling of the time divides the depth given by the law by $2^{3/4}$, which is 1.68.

*Lost material.* The groove has the area $2ds\,e^{-1/2}$, since $ue^{-u^2/2}$ is an antiderivative of $(1-u^2)e^{-u^2/2}$. Consider a second scratch with the same $M_2$ but with a net area equal to minus a fraction 0.1 of this groove area. Comment 8 then gives $\ell_\times=$ 2640 nm and $t_\times=$ 1.40 × 10⁶ s. This time lies between the last two rows of the table. From then on the area term exceeds the second-moment term, and the depth of the second scratch tends towards the slower $t^{-1/4}$ decay.